**Symmetry and polarization charge in beta- and kappa-Ga2O3**

The program searches rounded atomic structures for their point operations, and finds inversion in beta but not in kappa. It asserts that the numbers of free components of the polarization $P$ and piezoelectric tensor $e$, found from null spaces, agree with character sums for six point groups: beta has none, while kappa has one for $P$ and five for $e$. A ball-and-spring crystal with formal charges gives zero response for beta and the five allowed constants for kappa; the linear formula is compared with nonlinear relaxation. Shifting the gallium ions of beta removes inversion and produces ten constants, although the crystal stays monoclinic. Under a general strain with entries up to 1%, relaxed from randomly displaced ions, beta remains unpolarized to rounding error, while the polarization of kappa changes. The charge transported along reversal paths for kappa is asserted to agree with twice its ionic polarization modulo the polarization quantum; half that charge is $-27.1$ for three paths and $191.7\ \mathrm{\mu C/cm^2}$ for one. The film example uses rough inputs to estimate bound charge, field, screening and neglected effects. The spring model omits Coulomb forces and electronic response, and no switching barrier is calculated.

## Verification by program

```python
"""Result under test: inversion (point group 2/m, beta-Ga2O3) forbids both a
spontaneous polarization P and a piezoelectric tensor e; point group mm2
(kappa-Ga2O3) allows P along c and e31, e32, e33, e24, e15.
Symbols: L = cell vectors as columns (angstrom), s = fractional positions,
q = formal ionic charges (units of e), R = Cartesian point operation,
u = internal displacement, V = cell volume, F = 1 + strain.
The ball-and-spring crystal tests symmetry and mechanism; it does not predict
material constants. Structures are rough, rounded values."""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linear_sum_assignment

rng = np.random.default_rng(4)
E_PER_A2 = const.e / 1e-20          # one e per square angstrom, in C/m2
TO_UC = 100.0                       # C/m2 to uC/cm2


def cell(a, b, c, beta_deg):
    t = np.radians(beta_deg)
    return np.array([[a, 0, c*np.cos(t)], [0, b, 0], [0, 0, c*np.sin(t)]])


def build(sites, operations):
    """Fill the cell; return fractional positions and charges."""
    pos, charge = [], []
    for name, x in sites:
        found = []
        for W, t in operations:
            y = (np.array(W) * np.array(x) + np.array(t)) % 1.0
            if all(np.abs((y-z) - np.round(y-z)).max() > 1e-6 for z in found):
                found.append(y)
        pos += found
        charge += [3 if name.startswith("Ga") else -2] * len(found)
    return np.array(pos), np.array(charge)


beta_sites = [("Ga1", (0.0905, 0, 0.7946)), ("Ga2", (0.1587, 0.5, 0.3140)),
              ("O1", (0.1645, 0, 0.1098)), ("O2", (0.1733, 0, 0.5632)),
              ("O3", (-0.0041, 0.5, 0.2566))]
kappa_sites = [("Ga1", (0.178, 0.152, 0.000)), ("Ga2", (0.818, 0.160, 0.307)),
               ("Ga3", (0.190, 0.154, 0.583)), ("Ga4", (0.678, 0.034, 0.796)),
               ("O1", (0.983, 0.322, 0.427)), ("O2", (0.519, 0.486, 0.432)),
               ("O3", (0.656, 0.998, 0.202)), ("O4", (0.157, 0.161, 0.200)),
               ("O5", (0.843, 0.169, 0.672)), ("O6", (0.517, 0.168, 0.939))]
ops_c2m = [(np.array(w), np.array(t)) for w in
           [(1, 1, 1), (-1, 1, -1), (-1, -1, -1), (1, -1, 1)]
           for t in [(0, 0, 0), (.5, .5, 0)]]
ops_pna21 = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (0, 0, .5)),
             ((1, -1, 1), (.5, .5, 0)), ((-1, 1, 1), (.5, .5, .5))]
beta_par, kappa_par = (12.21, 3.04, 5.80, 103.8), (5.05, 8.70, 9.28, 90.0)
L_b, L_k = cell(*beta_par), cell(*kappa_par)
s_b, q_b = build(beta_sites, ops_c2m)
s_k, q_k = build(kappa_sites, ops_pna21)
assert len(s_b) == 20 and len(s_k) == 40
assert q_b.sum() == 0 and q_k.sum() == 0
# Monoclinic crystal without inversion: gallium moved against oxygen along a
s_m = s_b.copy()
s_m[q_b > 0, 0] += 0.01


def point_group(L, s, q):
    """Search all lattice-preserving matrices for symmetries of the crystal."""
    Ws = np.array(list(itertools.product((-1, 0, 1), repeat=9)))
    Ws = Ws.reshape(-1, 3, 3)
    G = L.T @ L
    metric = np.einsum('nji,jk,nkl->nil', Ws, G, Ws)
    Ws = Ws[np.abs(metric - G).max(axis=(1, 2)) < 1e-6]
    same = q[:, None] == q[None, :]
    group = []
    for W in Ws:
        for j in np.where(q == q[0])[0]:
            image = s @ W.T + s[j] - W @ s[0]
            d = image[:, None] - s[None]
            d -= np.round(d)
            hit = (np.abs(d).max(axis=2) < 1e-4) & same
            if hit.any(axis=1).all():
                group.append(L @ W @ np.linalg.inv(L))
                break
    return group


def has_inversion(group):
    return any(np.allclose(R, -np.eye(3)) for R in group)


G_b, G_k, G_m = (point_group(L_b, s_b, q_b), point_group(L_k, s_k, q_k),
                 point_group(L_b, s_m, q_b))
assert len(G_b) == 4 and has_inversion(G_b)
assert len(G_k) == 4 and not has_inversion(G_k)
assert len(G_m) == 2 and not has_inversion(G_m)


def free_constants(group):
    """Dimensions of the invariant vector and e_ijk = e_ikj null spaces."""
    vec = np.vstack([R - np.eye(3) for R in group])
    swap = np.einsum('il,jn,km->ijklmn', *[np.eye(3)]*3).reshape(27, 27)
    ten = [np.kron(R, np.kron(R, R)) - np.eye(27) for R in group]
    ten = np.vstack(ten + [swap - np.eye(27)])
    return (3 - np.linalg.matrix_rank(vec, tol=1e-8),
            27 - np.linalg.matrix_rank(ten, tol=1e-8))


def character_count(group):
    tr = np.array([np.trace(R) for R in group])
    tr2 = np.array([np.trace(R @ R) for R in group])
    return tr.mean(), (tr * (tr**2 + tr2) / 2).mean()


D = lambda *x: np.diag(np.array(x, float))
one, inv = D(1, 1, 1), D(-1, -1, -1)
groups = {"2/m (beta, found)": G_b, "mm2 (kappa, found)": G_k,
          "2   (monoclinic)": [one, D(-1, 1, -1)],
          "m   (monoclinic)": [one, D(1, -1, 1)],
          "222 (orthorhombic)": [one, D(1, -1, -1), D(-1, 1, -1), D(-1, -1, 1)],
          "mmm (orthorhombic)": [D(*x) for x in
                                 itertools.product((1, -1), repeat=3)]}
counts = {}
for name, g in groups.items():
    counts[name] = free_constants(g)
    assert np.allclose(counts[name], character_count(g), atol=1e-8)
assert counts["2/m (beta, found)"] == (0, 0)
assert counts["mm2 (kappa, found)"] == (1, 5)


# ---- Ball-and-spring crystal: all pairs closer than 3.6 angstrom ----------
class Springs:
    def __init__(self, L, s, q):
        self.q, self.N, self.V = q, len(q), abs(np.linalg.det(L))
        s = s % 1.0
        I, J, vec = [], [], []
        for shift in itertools.product(range(-2, 3), repeat=3):
            d = (s[None] + np.array(shift) - s[:, None]) @ L.T
            r = np.linalg.norm(d, axis=2)
            i, j = np.where((r > 1e-6) & (r < 3.6))
            I.append(i)
            J.append(j)
            vec.append(d[i, j])
        self.i, self.j = np.concatenate(I), np.concatenate(J)
        self.d = np.vstack(vec)
        self.r = np.linalg.norm(self.d, axis=1)
        self.w = (2.0 / self.r)**3          # root of the spring constant
        mixed = q[self.i] * q[self.j] < 0
        self.shortest_GaO = self.r[mixed].min()
        self.A = self.jacobian(self.d / self.r[:, None])
        assert np.linalg.matrix_rank(self.A, tol=1e-6) == 3*self.N - 3
        self.g = np.array([self.w * np.einsum('bi,ij,bj->b', self.d, S, self.d)
                           / self.r for S in VOIGT]).T

    def jacobian(self, n):
        A = np.zeros((len(self.r), self.N, 3))
        rows = np.arange(len(self.r))
        A[rows, self.j] += n * self.w[:, None]
        A[rows, self.i] -= n * self.w[:, None]
        return A.reshape(len(self.r), -1)

    def dipole(self, u):
        return E_PER_A2 / self.V * (self.q @ u.reshape(self.N, 3))

    def linear_e(self):
        """Proper tensor e (C/m2) from u = -K^+ Lambda."""
        K = self.A.T @ self.A
        U = -np.linalg.pinv(K, rcond=1e-10, hermitian=True) @ (self.A.T @ self.g)
        stiffness = self.g.T @ (self.g + self.A @ U)
        return np.array([self.dipole(U[:, a]) for a in range(6)]).T, stiffness

    def relaxed_P(self, strain, kick=0.0, steps=60):
        """Minimize the full nonlinear spring energy in a strained cell."""
        F = np.eye(3) + strain
        u = kick * rng.standard_normal((self.N, 3))
        for _ in range(steps):
            d = self.d @ F.T + u[self.j] - u[self.i]
            r = np.linalg.norm(d, axis=1)
            J = self.jacobian(d / r[:, None])
            step = np.linalg.lstsq(J, -self.w*(r - self.r), rcond=1e-10)[0]
            u = u + step.reshape(-1, 3)
            if np.abs(step).max() < 1e-12:
                break
        assert np.abs(step).max() < 1e-9
        return self.dipole((u @ np.linalg.inv(F).T).ravel())


VOIGT = []
for a, b in [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]:
    S = np.zeros((3, 3))
    S[a, b] += 0.5
    S[b, a] += 0.5
    VOIGT.append(S)

beta, kappa, broken = (Springs(L_b, s_b, q_b), Springs(L_k, s_k, q_k),
                       Springs(L_b, s_m, q_b))
for crystal in (beta, kappa):
    assert 1.6 < crystal.shortest_GaO < 2.1
e_b, e_k, e_m = beta.linear_e()[0], kappa.linear_e()[0], broken.linear_e()[0]
C_k = kappa.linear_e()[1]
allowed = np.zeros((3, 6), bool)
for i, a in [(2, 0), (2, 1), (2, 2), (1, 3), (0, 4)]:
    allowed[i, a] = True
assert np.abs(e_b).max() < 1e-8
assert np.abs(e_k[~allowed]).max() < 1e-8
assert np.abs(e_k[allowed]).min() > 1e-4
n_broken = int((np.abs(e_m) > 1e-6).sum())
assert n_broken == 10 == free_constants(G_m)[1]
# Linear-response formula against central differences of nonlinear relaxation
h = 1e-4
e_fd = np.array([(kappa.relaxed_P(h*S) - kappa.relaxed_P(-h*S)) / (2*h)
                 for S in VOIGT]).T
fd_error = np.abs(e_fd - e_k).max()
assert fd_error < 1e-3
# Finite general strain, started from a random non-symmetric arrangement
big = np.array([[.010, .004, -.003], [.004, -.008, .005], [-.003, .005, .006]])
P_big_b = np.linalg.norm(beta.relaxed_P(big, kick=0.005))
P_big_k = np.linalg.norm(kappa.relaxed_P(big, kick=0.005))
assert P_big_b < 1e-7 and P_big_k > 1e-4

# ---- Formal ionic polarization, defined modulo a quantum ------------------
prim = np.column_stack([s_b[:, 0]+s_b[:, 1], s_b[:, 0]-s_b[:, 1], s_b[:, 2], q_b])
prim[:, :3] = np.round(prim[:, :3] % 1.0, 7) % 1.0
prim = np.unique(prim, axis=0)
assert len(prim) == 10
class_b = prim[:, 3] @ prim[:, :3]
class_b = class_b - np.round(class_b)
assert np.abs(class_b).max() < 1e-5
class_k = q_k @ s_k
class_k = class_k - np.round(class_k)
assert np.abs(class_k[:2]).max() < 1e-8 and abs(class_k[2]) > 0.01
quantum_c = E_PER_A2 * L_k[2, 2] / kappa.V * TO_UC

# Reversal paths: pair each ion with an ion of the inverted twin
paths = []
for tx, ty in itertools.product((0, .5), repeat=2):
    best = None
    for tz in np.arange(0, 1, 0.02):
        cost, moved, squares = 0.0, np.zeros(3), 0.0
        for charge in (3, -2):
            x = s_k[q_k == charge]
            d = x[:, None] + x[None] - np.array([tx, ty, tz])
            d -= np.round(d)
            c2 = ((d @ L_k.T)**2).sum(axis=2)
            r, c = linear_sum_assignment(c2)
            cost += c2[r, c].sum()
            moved += charge * d[r, c].sum(axis=0)
        if best is None or cost < best[0]:
            best = (cost, moved)
    mismatch = best[1] - 2*(q_k @ s_k)
    assert np.abs(mismatch - np.round(mismatch)).max() < 1e-8
    P_path = L_k @ best[1] / 2 * E_PER_A2 / kappa.V * TO_UC
    paths.append((tx, ty, P_path, np.sqrt(best[0]/len(q_k))/2))

# ---- Strained film with a free surface: P change in the spring model ------
eta = 0.01
eta3 = -eta*(C_k[0, 2] + C_k[1, 2])/C_k[2, 2]
dP_film = eta*(e_k[2, 0] + e_k[2, 1]) + eta3*e_k[2, 2]
joint = np.linalg.lstsq(np.column_stack([kappa.A, kappa.g[:, 2]]),
                        -eta*(kappa.g[:, 0] + kappa.g[:, 1]), rcond=1e-10)[0]
assert abs(joint[-1] - eta3) < 1e-8
assert abs(kappa.dipole(joint[:-1])[2] - dP_film) < 1e-8

# ---- Device example: rough typical inputs --------------------------------
P, eps_r, gap, t_film, mass = 0.25, 12.0, 4.9, 20e-9, 0.3
breakdown, T = 8e8, 300.0
eps = const.epsilon_0 * eps_r
sheet = P / const.e
field = P / eps
# Coulomb integral over two wide charged sheets, evaluated midway
disc = quad(lambda x: x/(1 + x*x)**1.5, 0, np.inf)[0]
assert abs(P/eps*disc/field - 1) < 1e-7
t_gap = gap / field
field_left = gap / t_film
unscreened = eps * field_left / P
zener = (4*np.sqrt(2*mass*const.m_e)*(gap*const.e)**1.5
         / (3*const.e*const.hbar*field_left))
# WKB exponent again, by quadrature through a triangular barrier
length = gap / field_left
wkb = 2*quad(lambda x: np.sqrt(2*mass*const.m_e*const.e*(gap-field_left*x*length))
             / const.hbar*length, 0, 1)[0]
assert abs(wkb/zener - 1) < 1e-6
fermi = np.pi*const.hbar**2*sheet/(mass*const.m_e)/const.e
kT = const.k*T/const.e
pyro, dT = 1e-5, 100.0
flexo, gradient = 1e-9, 0.01/t_film
eps_beta, E_beta = 10.0, 1e8
P_diel = const.epsilon_0*(eps_beta - 1)*E_beta

print("beta a,b,c (A), angle (deg):", *beta_par)
print("kappa a,b,c (A), angle (deg):", *kappa_par)
for label, sites in (("beta", beta_sites), ("kappa", kappa_sites)):
    for k in range(0, len(sites), 2):
        print(label, "; ".join(f"{n} {x[0]:.4f} {x[1]:.4f} {x[2]:.4f}"
                               for n, x in sites[k:k+2]))
print(f"shortest Ga-O, beta / kappa: {beta.shortest_GaO:.2f} / "
      f"{kappa.shortest_GaO:.2f} A")
print("inversion found, beta / kappa / shifted beta:",
      has_inversion(G_b), has_inversion(G_k), has_inversion(G_m))
for name, (nP, nE) in counts.items():
    print(f"group {name}: free P {nP}, free e {nE}")
print(f"beta ionic dipole class (max, quanta): {np.abs(class_b).max():.1e}")
print(f"kappa ionic dipole class along c: {class_k[2]:.3f} quanta")
print(f"kappa quantum along c: {quantum_c:.2f} uC/cm2")
print(f"spring model beta, largest |e|: {np.abs(e_b).max():.1e} C/m2")
print("spring model kappa e31,e32,e33,e24,e15 (C/m2):",
      *[f"{e_k[i, a]:.3f}" for i, a in [(2, 0), (2, 1), (2, 2), (1, 3), (0, 4)]])
print(f"largest forbidden kappa |e|: {np.abs(e_k[~allowed]).max():.1e} C/m2")
print(f"linear vs nonlinear e, largest gap: {fd_error:.1e} C/m2")
print(f"Ga shift in broken beta: {0.01*beta_par[0]:.3f} A")
print(f"broken beta: {n_broken} constants, largest {np.abs(e_m).max():.3f} C/m2")
print(f"largest entry of finite strain: {np.abs(big).max()*100:.1f} %")
print(f"finite-strain |dP| beta: {P_big_b*TO_UC:.1e} uC/cm2")
print(f"finite-strain |dP| kappa: {P_big_k*TO_UC:.3f} uC/cm2")
for tx, ty, p, rms in paths:
    print(f"path t=({tx},{ty}): P=({p[0]+0:.1f},{p[1]+0:.1f},{p[2]:.1f}) uC/cm2,"
          f" rms shift {rms:.2f} A")
print(f"film strain in plane / normal: {eta*100:.1f} / {eta3*100:.2f} %")
print(f"spring-model film dP: {dP_film*TO_UC:.3f} uC/cm2")
print(f"input P {P*TO_UC:.0f} uC/cm2, eps_r {eps_r:.0f}, gap {gap} eV")
print(f"input film {t_film*1e9:.0f} nm, mass {mass} m_e, T {T:.0f} K")
print(f"bound sheet density: {sheet/1e4:.3e} cm-2")
print(f"unscreened field: {field/1e8:.1f} MV/cm; drop {field*t_film:.1f} V")
print(f"rough breakdown field: {breakdown/1e8:.0f} MV/cm; "
      f"ratio {field/breakdown:.2f}")
print(f"thickness where drop equals gap: {t_gap*1e9:.2f} nm")
print(f"gap-limited field: {field_left/1e8:.2f} MV/cm")
print(f"unscreened share of P at that field: {unscreened*100:.1f} %")
print(f"tunnelling exponent at that field: {zener:.0f}")
print(f"2D Fermi energy, one subband: {fermi:.2f} eV; kT {kT:.4f} eV")
print(f"pyro {pyro*1e6:.0f} uC/m2K, {dT:.0f} K: dP {pyro*dT*TO_UC:.2f} uC/cm2")
print(f"beta flexo {flexo*1e9:.0f} nC/m, 1 % over {t_film*1e9:.0f} nm: "
      f"{flexo*gradient*TO_UC:.3f} uC/cm2")
print(f"beta dielectric P, eps_r {eps_beta:.0f}, {E_beta/1e8:.0f} MV/cm: "
      f"{P_diel*TO_UC:.2f} uC/cm2")
print("ALL CHECKS PASSED")
```

It prints:

```
beta a,b,c (A), angle (deg): 12.21 3.04 5.8 103.8
kappa a,b,c (A), angle (deg): 5.05 8.7 9.28 90.0
beta Ga1 0.0905 0.0000 0.7946; Ga2 0.1587 0.5000 0.3140
beta O1 0.1645 0.0000 0.1098; O2 0.1733 0.0000 0.5632
beta O3 -0.0041 0.5000 0.2566
kappa Ga1 0.1780 0.1520 0.0000; Ga2 0.8180 0.1600 0.3070
kappa Ga3 0.1900 0.1540 0.5830; Ga4 0.6780 0.0340 0.7960
kappa O1 0.9830 0.3220 0.4270; O2 0.5190 0.4860 0.4320
kappa O3 0.6560 0.9980 0.2020; O4 0.1570 0.1610 0.2000
kappa O5 0.8430 0.1690 0.6720; O6 0.5170 0.1680 0.9390
shortest Ga-O, beta / kappa: 1.83 / 1.81 A
inversion found, beta / kappa / shifted beta: True False False
group 2/m (beta, found): free P 0, free e 0
group mm2 (kappa, found): free P 1, free e 5
group 2   (monoclinic): free P 1, free e 8
group m   (monoclinic): free P 2, free e 10
group 222 (orthorhombic): free P 0, free e 3
group mmm (orthorhombic): free P 0, free e 0
beta ionic dipole class (max, quanta): 4.4e-16
kappa ionic dipole class along c: 0.256 quanta
kappa quantum along c: 36.47 uC/cm2
spring model beta, largest |e|: 1.0e-15 C/m2
spring model kappa e31,e32,e33,e24,e15 (C/m2): -0.068 -0.077 0.470 -0.134 -0.357
largest forbidden kappa |e|: 1.6e-15 C/m2
linear vs nonlinear e, largest gap: 2.9e-08 C/m2
Ga shift in broken beta: 0.122 A
broken beta: 10 constants, largest 0.209 C/m2
largest entry of finite strain: 1.0 %
finite-strain |dP| beta: 3.3e-14 uC/cm2
finite-strain |dP| kappa: 0.373 uC/cm2
path t=(0,0): P=(0.0,0.0,191.7) uC/cm2, rms shift 0.51 A
path t=(0,0.5): P=(-0.0,0.0,-27.1) uC/cm2, rms shift 0.38 A
path t=(0.5,0): P=(-0.0,-0.0,-27.1) uC/cm2, rms shift 0.57 A
path t=(0.5,0.5): P=(-0.0,0.0,-27.1) uC/cm2, rms shift 0.33 A
film strain in plane / normal: 1.0 / -1.27 %
spring-model film dP: -0.745 uC/cm2
input P 25 uC/cm2, eps_r 12, gap 4.9 eV
input film 20 nm, mass 0.3 m_e, T 300 K
bound sheet density: 1.560e+14 cm-2
unscreened field: 23.5 MV/cm; drop 47.1 V
rough breakdown field: 8 MV/cm; ratio 2.94
thickness where drop equals gap: 2.08 nm
gap-limited field: 2.45 MV/cm
unscreened share of P at that field: 10.4 %
tunnelling exponent at that field: 166
2D Fermi energy, one subband: 1.25 eV; kT 0.0259 eV
pyro 10 uC/m2K, 100 K: dP 0.10 uC/cm2
beta flexo 1 nC/m, 1 % over 20 nm: 0.050 uC/cm2
beta dielectric P, eps_r 10, 1 MV/cm: 0.80 uC/cm2
ALL CHECKS PASSED
```
